Band edges of a tetrahedral AX₂ network with one central force: margin comments

The result under comment. A network of atoms A (mass M) and bridging atoms X (mass m) is held together by A–X bonds with one central force constant k. Every bridge A–X–A has the angle θ. The nonzero frequencies then lie in two bands, whose limits are drawn from

ω₁² = (k/m)(1 + cos θ)
ω₂² = (k/m)(1 − cos θ)
ω₃² = ω₁² + 4k/(3M)
ω₄² = ω₂² + 4k/(3M)

For θ below a critical angle θc the bands are (ω₁ to ω₂) and (ω₃ to ω₄). For θ above it they are (ω₁ to ω₃) and (ω₂ to ω₄). The critical angle obeys cos θc = −2m/(3M).

1. Beside "network": the premises

The network is finite and connected, with periodic boundaries. It has N atoms A and 2N atoms X. Each A sits at the centre of a regular tetrahedron of four X, and each X joins two different A. There are therefore 4N bonds and 3(N + 2N) = 9N coordinates. The bridge angle is the same at every X and is obtuse, π/2 < θ < π, so that −1 < cos θ < 0.

2. Beside "central force": why one number k is enough

Let e_b be the unit vector along bond b, pointing from its A to its X, and let u be the small displacements of the atoms. To first order the bond lengthens by

s_b = e_b·(u_X − u_A).

Displacements perpendicular to e_b change the length in second order. If every bond is at its natural length in equilibrium, its energy starts with the square of the length change, so those second-order changes drop out of the harmonic energy:

V = (k/2) Σ_b s_b².

There is no angle-bending term; this is a premise.

3. Beside "equation of motion": from atoms to bonds

A stretched bond pulls its X back along −e_b and its A forward along +e_b:

m ü_X = −k Σ(b at X) s_b e_b
M ü_A = +k Σ(b at A) s_b e_b

Take the second time derivative of s_b, insert these two lines, and put s̈_b = −ω² s_b for a mode of frequency ω:

ω² s_b = (k/m) Σ(b′ at X) (e_b·e_b′) s_b′ + (k/M) Σ(b′ at A) (e_b·e_b′) s_b′.

Here X and A are the two ends of bond b, and each sum includes b itself. The right-hand side defines a symmetric matrix D with 4N rows, and the equation reads D s = ω² s.

4. Beside "the frequencies are those of D": no mode of nonzero frequency is lost or invented

Multiply each displacement by the square root of its mass and collect the results in a vector y. The stretches are linear in y, s = G y. The atomic equation of motion has the matrix K = k GᵀG, while the bond equation has D = k GGᵀ.

If K y = ω² y with ω² ≠ 0, then s = G y is not zero, because GᵀG y = (ω²/k) y is not zero. Moreover D s = k GGᵀG y = ω² s. In the same way Gᵀ carries an eigenvector of D with ω² ≠ 0 back to one of K. Both maps are one-to-one on these eigenspaces, so K and D share their nonzero eigenvalues, with equal multiplicities.

5. Beside "cos θ": the sign at the bridge

At an atom X the vectors e_b and e_b′ both point towards X. The bridge angle is measured between the directions away from X. Reversing both vectors leaves their product unchanged, so

e_b·e_b′ = +cos θ.

Let P be the operation that exchanges the stretches of the two bonds at every X. The first sum in comment 3 is then (1 + cos θ P)s. Exchanging twice restores the original, so P² = 1, and P has the eigenvalues +1 (equal stretches) and −1 (opposite stretches).

6. Beside "4k/(3M)": where the factor comes from

The four unit vectors at A add up to zero, and any two of them have the same product p. Multiplying the zero sum by one of the vectors gives 1 + 3p = 0, hence p = −1/3. The second sum in comment 3 becomes

s_b − (1/3)(sum of the other three) = (4/3)(s_b − mean of all four).

Let Q replace each stretch by the mean over the four bonds at its A. Then Q² = Q, and the second sum is (4/3)(1 − Q)s. With the abbreviations

a = k/m, b = 4k/(3M), χ = cos θ

the whole problem is

D = a(1 + χP) + b(1 − Q).

As a factor, b denotes this constant; as an index, it labels a bond. The positions of the atoms have disappeared from D except through χ and the list of which A is bridged to which.

7. Beside "diagonalise": P and Q do not commute, yet the problem splits

Let W_AB be the number of bridges between A and B. Each row of the symmetric matrix W adds up to 4. Take an orthonormal set of eigenvectors v of W/4, with eigenvalues g.

From each v build a bond vector q by putting v_A/2 on all four bonds at A. Its length is 1, and Qq = q. The exchange P puts v_B/2 on the bond at A that leads to B. The mean over the four bonds at A is then (1/2)(Wv)_A/4 = g v_A/2, so

QPq = g q.

Because q·Pq = q·QPq = g, and P preserves lengths, −1 ≤ g ≤ 1.

Now set p = Pq − g q, which in this comment denotes a vector. It satisfies Qp = 0 and q·p = 0, and its squared length is 1 − g². Applying P gives

Pp = q − g Pq = (1 − g²) q − g p.

Thus P and Q both map the plane spanned by q and p into itself. Planes that belong to different v are perpendicular: q·q′ = 0, Pq·Pq′ = q·q′ = 0, and q·Pq′ = q·QPq′ = g′ q·q′ = 0.

8. Beside "the two branches": solving one plane

For |g| < 1 use the unit vectors q and p/√(1 − g²). In this basis D has

diagonal elements: a + aχg and a + b − aχg
off-diagonal element: aχ√(1 − g²)

The mean of the diagonal elements is a + b/2, and half their difference is aχg − b/2. The eigenvalues are therefore

ω² = a + b/2 ± √[(aχg − b/2)² + a²χ²(1 − g²)]
   = a + b/2 ± √[a²χ² + b²/4 − abχg].

For g = ±1 the vector p vanishes and q stands alone, with Pq = ±q. Its eigenvalue is a(1 + χ) = ω₁² for g = 1 and a(1 − χ) = ω₂² for g = −1.

9. Beside "all modes": the vectors that the planes leave out

The q span everything that Q does not annihilate. A vector perpendicular to all the planes therefore has Qs = 0. The space of such vectors is carried into itself by P, so it can be divided into parts with P = +1 and P = −1. There D is a plain number:

P = +1: ω² = a(1 + χ) + b = ω₃²
P = −1: ω² = a(1 − χ) + b = ω₄²

To count them, note that P has 2N eigenvalues +1 and 2N eigenvalues −1, one of each per bridge. A plane with |g| < 1 uses one of each. Let n₊ and n₋ be the numbers of eigenvectors with g = 1 and g = −1. The planes and single vectors together use N − n₋ eigenvalues +1 and N − n₊ eigenvalues −1. What remains is N + n₋ modes at ω₃ and N + n₊ modes at ω₄.

10. Beside "band limits": the extremes of the square root

Since χ is negative, the expression under the root equals a²χ² + b²/4 + ab|χ|g and grows with g. Its ends are perfect squares:

g → 1: root = a|χ| + b/2, so ω² tends to a − a|χ| = ω₁² and a + b + a|χ| = ω₄²
g → −1: root = |a|χ| − b/2|, so ω² tends to a + a|χ| = ω₂² and a + b − a|χ| = ω₃²

The lower branch thus runs from ω₁² up to the smaller of ω₂² and ω₃². The upper branch runs from the larger of these two up to ω₄². The modes of comment 9 sit at ω₃ and ω₄, which are ends of these intervals, so they widen neither band.

All eigenvalues of D are at least ω₁² = a(1 + χ), which is positive. Comment 4 then gives 4N modes of nonzero frequency and 9N − 4N = 5N modes of zero frequency.

11. Beside "the bands change": the critical angle

The two inner limits differ by

ω₃² − ω₂² = b + 2aχ.

This is positive for χ > −b/(2a) and negative for χ < −b/(2a). It vanishes at

cos θc = −b/(2a) = −[4k/(3M)]·[m/(2k)] = −2m/(3M).

The force constant has cancelled. An obtuse θc exists if 2m < 3M. For 2m ≥ 3M every obtuse bridge with θ < π stays on the side θ < θc.

12. Beside "molecular" and "network": what the names count

Below θc the lower band holds the lower branch alone. With the single vectors at g = ±1 included, that is N modes, which leaves 3N for the upper band. Above θc the modes at ω₃ join the lower band. The g = −1 vectors at ω₂ now belong to the upper band, so the lower band has (N − n₋) + (N + n₋) = 2N modes, and the upper band has 2N as well.

The ratio 1:3 is that of an isolated AX₄ molecule. There each X has one bond, so D = a + b(1 − Q). Equal stretches give ω² = a once, and stretches of zero sum give ω² = a + b three times. The network matrix takes this same form for every A at χ = 0, and the gap stays open as χ goes from 0 down towards cos θc.

The ratio 2:2 is that of independent bridges. If M grows without limit, b tends to 0 and D tends to a(1 + χP), with 2N modes at ω₁ and 2N at ω₂. For θ > θc, raising M from its actual value at fixed χ lowers b and keeps the gap open all the way. The change at θc is thus a transfer of N modes, one per atom A, from the upper band to the lower one.

13. Beside "ω₁, ω₂, ω₃, ω₄": how the atoms move

From comment 3, the displacement of X is proportional to s_b e_b + s_b′ e_b′. With P = +1 this is along e_b + e_b′, the bisector of the bridge. With P = −1 it is along e_b − e_b′.

At ω₁ and ω₂ the four stretches at each A are equal. The forces on A then add up to zero, A stays at rest, and M is absent from the formula. At ω₃ and ω₄ the four stretches at each A have zero sum, and A moves wherever they are not all zero. This motion adds 4k/(3M) to ω².

14. Beside "limits": which of them are reached

The limit ω₁ is reached, because equal entries v_A give g = 1. The limits ω₃ and ω₄ are reached by the modes of comment 9, of which there are at least N each.

The limit ω₂ needs g = −1, hence Pq = −q and v_B = −v_A across every bridge. This is possible if the atoms A can be divided into two classes with all bridges running between the classes. A closed ring with an odd number of A forbids it. In a finite network with such a ring, ω₂ bounds its band without being reached.

15. Beside "every bridge has the angle θ": a crystal that satisfies the premises

Give one atom A the four bond vectors e_i of a regular tetrahedron, (1, 1, 1)/√3, (1, −1, −1)/√3, (−1, 1, −1)/√3 and (−1, −1, 1)/√3. Give a second atom A′ the vectors −R e_i, where R is the rotation by φ about the z axis. Join them pairwise through X. Each e_i has z component ±1/√3, so e_i·R e_i = cos φ + (1 − cos φ)/3 and

cos θ = −(1 + 2 cos φ)/3

at all four bridges. For bond length d the step from A to A′ over bridge i is d(1 + R)e_i. The differences of these steps are the translations of a crystal with two A and four X per primitive cell. As φ goes from 0 towards π, θ passes through every obtuse angle.

For a Bloch wave, g = ±|Σ_i exp(iα_i)|/4, where one phase α can be set to 0 and the other three are free in the limit of a large crystal. The modulus of the sum takes all values from 0 to 4, so g fills the interval from −1 to 1 and both bands are filled up to their limits.

The cell volume is proportional to det(1 + R) = 4(1 + cos φ) = 2(1 − 3 cos θ). At fixed bond length, closing the bridges from θ to θ′ < θ raises the density by the factor

ρ′/ρ = (1 − 3 cos θ)/(1 − 3 cos θ′).

16. Beside "densified silica": one numerical illustration

A model network with A = Si and X = O stands for the glass. The masses are M = 28.085 amu and m = 15.999 amu. Three model parameters are assumed: a force constant k = 400 N/m, a bridge angle of 145° before densification, and one of 138° after it. The mean angle is assigned to every bridge, and k, the bond length and the regular tetrahedra are kept unchanged.

The critical angle follows from the masses alone:

cos θc = −2m/(3M) = −0.380, θc = 112.3°.

Both assumed angles are larger, so the bands are (ω₁ to ω₃) and (ω₂ to ω₄) before and after. With c the speed of light, the wavenumber unit is √(k/m)/(2πc) = 651.4 cm⁻¹. Multiplying it by the square roots of 1 + χ, 1 + χ + 4m/(3M), 1 − χ and 1 − χ + 4m/(3M) gives the limits ω/(2πc) in cm⁻¹:

Limit | before | after
ω₁ (bottom of lower band) | 277.0 | 330.1
ω₃ (top of lower band) | 631.7 | 656.7
ω₂ (bottom of upper band) | 878.6 | 860.1
ω₄ (top of upper band) | 1046 | 1031

The lower band moves up and the upper band moves down, as the signs of cos θ in the four formulas require. The gap between them shrinks from 247 cm⁻¹ to 203 cm⁻¹. In the crystal of comment 15 the same change of angle raises the density by a factor of 1.071. The model remains on the network side of the change, with a further 25.7° to go before the gap would close.